# Chlorine Pi Orbitals in Tetrahedral MCl4 and the Metal-Nonbonding T1 Set

## The symmetry argument

A Hamiltonian with tetrahedral symmetry couples two sets of orbitals only if they share an irreducible representation. Whether a chlorine pi orbital of MCl4 can bond to the metal is therefore first a question of counting representations. Orbital energies and bond length affect the strength of an allowed coupling, but cannot create a forbidden one.

Place M at the origin and the four Cl atoms along the unit vectors

$$n_1=\tfrac{(1,1,1)}{\sqrt3},\quad n_2=\tfrac{(1,-1,-1)}{\sqrt3},\quad n_3=\tfrac{(-1,1,-1)}{\sqrt3},\quad n_4=\tfrac{(-1,-1,1)}{\sqrt3}.$$

Each Cl carries one p shell. Its two pi functions are perpendicular to the bond. A ligand combination is written as four vectors $v_i$, meaning $\sum_i v_i\cdot p_i$, where all $p_i$ use the same fixed axes. It is a pi combination if $v_i\cdot n_i=0$.

**Theorem.** Let the nuclei and the one-electron Hamiltonian have $T_d$ symmetry, without spin-orbit coupling. Then:

1. The eight Cl pi functions span $E+T_1+T_2$.
2. Metal s, p and d functions, with any radial parts, contain no $T_1$. The three $T_1$ pi combinations have zero overlap and zero Hamiltonian coupling with them.

"Nonbonding" here refers to the metal. It does not mean that the $T_1$ energy equals that of a free chlorine ion.

## Lemma 1: the representations

The 24 operations $R$ of $T_d$ are signed permutations of $x,y,z$. They form the classes $E,8C_3,3C_2,6S_4,6\sigma_d$, and the characters are, in this order,

$$\begin{array}{c|rrrrr}
A_1&1&1&1&1&1\\
A_2&1&1&1&-1&-1\\
E&2&-1&2&0&0\\
T_1&3&0&-1&1&-1\\
T_2&3&0&-1&-1&1
\end{array}$$

$T_2$ is the polar vector, with character $\mathrm{tr}\,R$. $T_1$ is the axial vector, with character $\det R\,\mathrm{tr}\,R$. $A_2$ is $\det R$. $E$ is carried by the traceless combinations of $x^2,y^2,z^2$, so its character is the number of unmoved squares minus one. Each row has squared norm 24, weighted by class size, so each is irreducible. The squared dimensions add to $1+1+4+9+9=24$, so the list is complete.

**Pi characters.** Only unmoved Cl atoms contribute to the trace.

- Identity: four atoms with two functions each give 8.
- $C_3$: one atom is unmoved and its pi plane turns by $120^\circ$, giving $2\cos120^\circ=-1$.
- $C_2$ and $S_4$: every Cl atom moves, giving 0.
- $\sigma_d$: two atoms are unmoved. On each, one pi function is even and one odd, giving 0.

The multiplicity of a representation with character $\chi$ is

$$m=\frac{1}{24}\left[8\chi(E)-8\chi(C_3)\right]=\frac{\chi(E)-\chi(C_3)}{3}.$$

This is 0 for $A_1$ and $A_2$, $(2+1)/3=1$ for $E$, and $(3-0)/3=1$ for $T_1$ and $T_2$. Part 1 is proved.

**Metal shells.** An s function is $A_1$ and the p functions are $T_2$. Among the d functions, the traceless squares are $E$. For the other three, note that $xyz$ is positive at all four Cl positions. A signed permutation sends $xyz$ to $\pm xyz$, and since it also permutes these positions the sign must be plus. Thus $yz=xyz/x$ transforms like $1/x$, which under signed permutations transforms like $x$. Hence $yz,zx,xy$ are $T_2$, and

$$s=A_1,\qquad p=T_2,\qquad d=E+T_2 .$$

No $T_1$ appears.

**Why unequal representations do not couple.** Let $B_{mk}=\langle m|O|t_k\rangle$, where $O$ is the identity or the Hamiltonian, $m$ runs over one irreducible metal set and $t_k$ over $T_1$. Invariance of $O$ gives $D(R)B=B\,D_{T_1}(R)$ for every $R$. The kernel and image of $B$ are then invariant subspaces. By irreducibility, $B$ is either zero or invertible. If it were invertible, the two sets would have equal characters, which they do not. So $B=0$, and part 2 is proved. $\square$

## Lemma 2: explicit orbitals

For a Cartesian unit vector $e$, the pi combinations are

$$T_1:\ v_i=\sqrt{\tfrac38}\,e\times n_i,\qquad
T_2:\ v_i=\sqrt{\tfrac38}\,[e-n_i(n_i\cdot e)],\qquad
E:\ v_i\propto A n_i,$$

with $A$ diagonal and traceless.

**Proof.** The first two are tangential by construction. For the third, $n_i\cdot An_i=\mathrm{tr}A/3=0$. An operation carries $v_i$ to the atom at $Rn_i$ and turns it into $Rv_i$. Since $R(e\times n_i)=\det R\,(Re)\times(Rn_i)$, the first set transforms as an axial vector. The second transforms as a polar vector. For the third, $RAn_i=(RAR^T)Rn_i$, and a signed permutation keeps $A$ diagonal and traceless.

The coordinates give two sums used repeatedly below:

$$\sum_i n_i=0,\qquad \sum_i n_in_i^T=\tfrac43\,\mathbf 1 .$$

Hence $\sum_i|e\times n_i|^2=4-\sum_i(e\cdot n_i)^2=4-\tfrac43=\tfrac83$, which fixes the factor $\sqrt{3/8}$. The $T_2$ vectors have the same lengths. This normalization leaves out Cl–Cl overlap. $\square$

The $T_1$ orbital with $e=e_z$ has its p functions arranged head to tail around the $z$ axis. It is the pattern of displacements in a rotation of the molecule.

## A direct proof by overlap

The cancellation can also be seen without the character table. Let a metal function have angular part $Y$ in shell $l$. By axial symmetry about one bond, a Cl pi function overlaps only with the $|m|=1$ part of $Y$ about that bond. Near the bond axis a component of order $m$ varies as $\theta^{|m|}$, so the gradient of $Y$ on the axis selects this same part. For a pi combination the group overlap is therefore

$$G=\frac{S_l}{c_l}\sum_i v_i\cdot\nabla Y(n_i),$$

where $S_l$ is the diatomic pi overlap and $c_l$ is the slope on the axis of a normalized real $|m|=1$ harmonic.

To find $c_l$, use $\sum_mY_{lm}^2=(2l+1)/4\pi$. Applying the angular Laplacian, whose eigenvalue is $-l(l+1)$, gives

$$0=2\sum_m|\nabla Y_{lm}|^2-2l(l+1)\frac{2l+1}{4\pi}.$$

On the axis only the two functions with $|m|=1$ have a slope, so $2c_l^2=l(l+1)(2l+1)/4\pi$ and

$$c_l=\sqrt{\frac{(2l+1)l(l+1)}{8\pi}} .$$

For $T_1$ the sum becomes

$$\sum_i(e\times n_i)\cdot\nabla Y(n_i)=e\cdot\sum_i(n\times\nabla Y)(n_i).$$

- For s, the angular gradient is zero.
- For p, $Y\propto a\cdot n$, and the sum is $e\cdot(\sum_in_i\times a)=0$.
- For d, $Y\propto n\cdot Bn$ with $B$ symmetric, and $\nabla Y\propto2Bn$. Using $\sum_in_in_i^T=\frac43\mathbf1$, the sum is $\frac83\sum_{abc}\varepsilon_{abc}e_aB_{cb}$. It vanishes because $\varepsilon$ is antisymmetric in $b,c$ and $B$ is symmetric.

Each ligand may overlap with a given d function, but the four contributions cancel.

**Allowed overlaps.** In units of $S_l$, the same formula gives:

- p with $T_2$, using $Y=\sqrt{3/4\pi}\,z$ and $c_1=\sqrt{3/4\pi}$: $\sqrt{3/8}\sum_i(1-n_{iz}^2)=\sqrt{3/8}\cdot\frac83=\sqrt{8/3}=1.633$.
- d with $E$, using $Y=\sqrt{5/16\pi}\,Q$, $Q=2z^2-x^2-y^2$. Here $\nabla Q=(-2x,-2y,4z)$ is tangential at each Cl, with squared length 8. Thus $v_i=\nabla Q/\sqrt{32}$ and $\sum_iv_i\cdot\nabla Q=\sqrt{32}$. Division by $c_2=\sqrt{15/4\pi}$ gives $\sqrt{32/12}=\sqrt{8/3}=1.633$.
- d with $T_2$, using $Y=\sqrt{15/4\pi}\,xy$: each term is $\sqrt{3/8}(-2n_xn_yn_z)$ with $n_xn_yn_z=1/(3\sqrt3)$. The four terms add to $-\sqrt{8/9}$, of magnitude 0.943.

Overlap integrals between Gaussian functions give the same three ratios, and a largest $T_1$ overlap with s, p and d of $6\times10^{-17}$, which is rounding error.

## Remark 1: f functions end the result

The f shell is $A_1+T_1+T_2$. The $A_1$ member is $xyz$, shown above to be invariant. The functions $x(5x^2-3r^2)$ and partners transform like $x,y,z$, hence as $T_2$. The remaining three are $x(y^2-z^2)$, $y(z^2-x^2)$ and $z(x^2-y^2)$. Their traces are $3,0,-1,1,-1$, which is $T_1$.

The overlap is not small by geometry. For $e=e_z$ and $F=z(x^2-y^2)$,

$$(x\partial_y-y\partial_x)F=-2xyz-2xyz=-4xyz .$$

All four ligands now contribute with the same sign:

$$\sqrt{\tfrac38}\cdot4\cdot\frac{-4}{3\sqrt3}=-\frac{4\sqrt2}{3}.$$

The normalization of $F$ is $\sqrt{105/16\pi}$ and $c_3=\sqrt{21/2\pi}$, with ratio $\sqrt{5/8}$. Thus $|G|/S_3=\sqrt{20/9}=1.491$, as the Gaussian integrals also give. The effect on the energy depends further on $S_3$ and on the f energy.

## Remark 2: T1 still feels the other chlorines

Let $V_\sigma$ and $V_\pi$ couple p functions on two Cl atoms that point along, or perpendicular to, the line joining them, with both functions referred to parallel axes. This two-centre model treats all directions perpendicular to the line alike and so ignores the influence of the other atoms on the coupling. To first order, neglecting overlap, the energy shift is

$$\Delta=CV_\sigma+(D-C)V_\pi,$$

$$C=\sum_{i\ne j}(v_i\cdot d_{ij})(v_j\cdot d_{ij}),\qquad D=\sum_{i\ne j}v_i\cdot v_j,$$

with $d_{ij}=\sqrt{3/8}\,(n_j-n_i)$, a unit vector because $|n_j-n_i|^2=2+\frac23$.

For $T_1$ and $E$, $\sum_iv_i=0$, so $D=|\sum_iv_i|^2-\sum_i|v_i|^2=-1$.

For $T_1$, both $v_i\cdot d_{ij}$ and $v_j\cdot d_{ij}$ equal $\frac38e\cdot(n_i\times n_j)$. The three partners have equal shifts, so one may average over $e$. With $|n_i\times n_j|^2=1-\frac19=\frac89$ and 12 ordered pairs,

$$C=\frac{9}{64}\cdot\frac{12}{3}\cdot\frac89=\frac12 .$$

For $E$, take $A=\mathrm{diag}(-1,-1,2)/\sqrt8$. The two projections are now opposite, $\pm\sqrt{3/8}\,n_i\cdot An_j$. For each $i$, the three values of $\sqrt8\,n_i\cdot An_j$ are $-\frac23,-\frac23,\frac43$, with squares adding to $\frac83$. Hence $C=-\frac38\cdot4\cdot\frac83\cdot\frac18=-\frac12$.

The couplings connect different atoms, so their trace over the eight pi functions is zero: $2\Delta_E+3\Delta_{T_1}+3\Delta_{T_2}=0$. Altogether

$$\Delta_{T_1}=\tfrac12V_\sigma-\tfrac32V_\pi,\quad
\Delta_E=-\tfrac12V_\sigma-\tfrac12V_\pi,\quad
\Delta_{T_2}=-\tfrac16V_\sigma+\tfrac{11}{6}V_\pi .$$

With $V_\sigma>0$ and $V_\pi<0$, $T_1$ is raised above both other pi sets. It is then metal-nonbonding but weakly Cl–Cl antibonding. The $T_2$ pi set can also mix with Cl sigma functions, which span $A_1+T_2$; $T_1$ and $E$ cannot.

## Example: the HfCl4 molecule

HfCl4 vapour is a precursor for HfO2 films. The molecule is treated by restricted Hartree–Fock theory with the def2-SVP basis, the Hf functions being limited to s, p and d. A core potential replaces 60 Hf electrons and leaves 80 in the calculation. The bond length is set to 0.23 nm, a rough typical value. The levels derived mainly from Cl 3p are:

| Symmetry | Energy (eV) | Metal share (%) |
|---|---:|---:|
| $T_1$ | −13.07 | 0.0 |
| $T_2$ | −13.83 | 11.1 |
| $E$ | −14.41 | 22.1 |
| $T_2$ | −14.84 | 18.3 |
| $A_1$ | −15.50 | 11.5 |

The metal share is a Löwdin population and depends on the basis. The zero for $T_1$ is required by symmetry.

Deleting all metal functions from the converged Fock matrix, with the matrix otherwise held fixed, leaves $T_1$ unchanged and raises $E$ by 0.84 eV. The full gap between them is $-13.07-(-14.41)=1.34$ eV, so about 0.50 eV remains without metal functions. Its sign agrees with $\Delta_{T_1}-\Delta_E=V_\sigma-V_\pi>0$. Attributing all of it to this simple Cl–Cl coupling would be a conjecture, since the calculation also contains overlap, further Cl functions and the influence of the other atoms on each Cl–Cl coupling.

## Remark 3: how far the assumptions fail

**Metal f functions.** Adding two f shells to Hf, with exponents 1.0 and 0.35 bohr$^{-2}$, gives $T_1$ a metal share of 2.4%. A Löwdin share arises from overlap with the f functions even when their coefficient in the orbital is zero, and roughly half of this 2.4% has that origin. The share also grows several-fold if a more diffuse f shell is added. It confirms that symmetry allows f admixture but does not fix its size. In the new Fock matrix, metal functions lower $T_1$ by 0.07 eV. Since s, p and d cannot contribute, this lowering comes from f. It is much less sensitive to the exponents than the share as long as a shell with exponent near 0.15–0.35 bohr$^{-2}$ is present, but it nearly vanishes if only tighter f shells are added. The filled Hf 4f shell is inside the core potential, so its own mixing with $T_1$ is not described.

**Spin-orbit coupling.** Within the $T_1$ set, the bare Cl nuclear charges give a splitting of 0.06 eV. This is an estimate without electron screening. Coupling to other levels, which could bring in metal character, is left out.

**Thermal bending.** Let all four bonds turn by a small angle $\delta$ away from the $z$ axis, one component of the $E$ bend. For $Y=yz$ and $e=e_x$, the sum in the direct proof becomes

$$\sum_i(n_{iy}^2-n_{iz}^2)=4\left(\tfrac12\sin^2\theta-\cos^2\theta\right)\simeq4\sqrt2\,\delta .$$

Here $\theta$ is the angle between a bond and the nearer half of the $z$ axis. The bracket vanishes at the tetrahedral angle, where its slope is $3\sin\theta\cos\theta=\sqrt2$. The d coupling thus starts linearly in $\delta$. This is not the only route. The bend lowers the symmetry to $D_{2d}$, where two of the three $T_1$ orbitals share a representation with members of $T_2$ and mix with those levels, which carry metal p and d character. The direct p overlap stays zero because $\sum_in_i=0$ still holds, yet more than half of the computed metal share is p and comes from this mixing. Both routes give a share that starts quadratically in $\delta$. The third $T_1$ orbital keeps a zero share.

A trial bend of $\delta=+4^\circ$ gives an effective force constant of 29.4 eV/rad². Symmetry allows a cubic term in the energy, so a bend in the opposite direction gives a somewhat different value; the estimate below neglects this. At 450 K, a rough source temperature, $k_BT=0.0388$ eV, and classical equipartition gives

$$\delta_{\rm rms}=\sqrt{\frac{0.0388}{29.39}}=0.0363\ {\rm rad}=2.1^\circ .$$

The classical estimate is reasonable because the vibrational quantum, 13 meV, is below $k_BT=39$ meV. At this angle, with $\delta$ positive, the $T_1$ levels split by 0.035 eV and the largest metal share among them is 0.05%. Other bends are not included.

**The real precursor.** The model describes an isolated vapour molecule. Solid HfCl4 has bridging chlorines and six-coordinate Hf, and a molecule that has reacted with a surface has lost some of its Cl ligands. Neither has the $T_d$ symmetry assumed here, and the small thermal estimate does not apply to them. For the vapour molecule, the largest Löwdin metal share found here is that of f functions. That figure includes an overlap contribution and depends strongly on the f basis, and it is compared with only one component of one bend. The orbital energies omit electron correlation and relaxation after ionization, so they are not measured ionization energies. The numerical output below gives the values to more digits.

## Table of computed values

```
Characters of the eight Cl pi functions (class, size, value):
  E         1   8
  C3        8  -1
  C2        3   0
  S4        6   0
  sigma_d   6   0
Cl pi set: E + T1 + T2
Metal s shell: A1
Metal p shell: T2
Metal d shell: E + T2
Metal f shell: A1 + T1 + T2
Group overlap / diatomic pi overlap (no unit):
  p-T2: 1.6330
  d-E: 1.6330
  d-T2: 0.9428
  f-T1: 1.4907
Largest overlap of T1 with metal s,p,d: 6e-17
Test Cl-Cl overlaps: sigma -0.0085, pi 0.0006
  Cl-Cl part of the norm, T1: -0.0052
  Cl-Cl part of the norm, E: +0.0039
  Cl-Cl part of the norm, T2: +0.0025
HfCl4 bond length (rough input): 0.23 nm
Source temperature (rough input): 450 K
Basis functions: 97, electrons treated: 80
Cl 3p levels: symmetry, energy (eV), metal share (%)
  A1   -15.501   11.535
  T2   -14.839   18.264
  E   -14.410   22.127
  T2   -13.834   11.055
  T1   -13.071    0.000
Lowering of T1 by metal s,p,d: 0.0000 eV
Lowering of E by metal s,p,d: 0.838 eV
Added Hf f exponents: [1.0, 0.35] bohr^-2
With f: metal share of T1 2.415 %
With f: lowering of T1 by metal 0.0713 eV
Spin-orbit splitting of T1 (unscreened): 0.0589 eV
Trial bend: 4.0 degrees
Bend force constant: 29.39 eV/rad^2
Bend quantum: 12.8 meV; kT: 38.8 meV
Thermal rms bend: 2.08 degrees
T1 splitting at rms bend: 0.035 eV
Largest metal share in T1 at rms bend: 0.051 %
```
